\section{Surface wave on a plasma--dielectric interface}

A plasma whose electron density is high enough can guide an electromagnetic wave along its boundary with a dielectric window. This page derives the fields, the dispersion relation and the density threshold of that wave.

\subsection{Premises and conventions}

\begin{itemize}
\item The plane $x=0$ separates plasma ($x<0$) from a lossless, isotropic, nonmagnetic dielectric ($x>0$) of constant relative permittivity $\varepsilon_d>0$. Both media are half-spaces, and there is no sheath between them.
\item The plasma has uniform electron density $n$. Electrons are cold and collisionless, ions are immobile, and there is no static magnetic field.
\item Wave amplitudes are small, so products of wave quantities are dropped.
\item Fields vary as $e^{i(kz-\omega t)}$ with real $\omega>0$ and real $k$. Units are SI, and $k_0=\omega/c$.
\item A \emph{bound} wave decays exponentially away from the interface on both sides.
\end{itemize}

\subsection{Permittivity of the plasma}

With electron charge $-e$ and mass $m_e$, the linear equation of motion is $-i\omega m_e\mathbf v=-e\mathbf E$. Hence
\begin{equation}
\mathbf v=-\frac{ie}{m_e\omega}\,\mathbf E,
\qquad
\mathbf J=-en\mathbf v=\frac{ine^2}{m_e\omega}\,\mathbf E .
\end{equation}
Adding the displacement current gives
\begin{equation}
\nabla\times\mathbf H=\mathbf J-i\omega\varepsilon_0\mathbf E
=-i\omega\varepsilon_0\varepsilon_p\mathbf E,
\end{equation}
\begin{equation}
\varepsilon_p=1-\frac{\omega_{pe}^2}{\omega^2},
\qquad
\omega_{pe}^2=\frac{ne^2}{\varepsilon_0m_e}.
\label{eq:epsp}
\end{equation}
The plasma therefore enters Maxwell's equations as a medium of relative permittivity $\varepsilon_p$.

\subsection{Fields on each side}

Take the TM polarization, with components $H_y$, $E_x$ and $E_z$. In medium $j=p,d$ with $\varepsilon_j\neq0$, Amp\`ere's law gives
\begin{equation}
E_x=\frac{k}{\omega\varepsilon_0\varepsilon_j}H_y,
\qquad
E_z=\frac{i}{\omega\varepsilon_0\varepsilon_j}\frac{dH_y}{dx}.
\label{eq:fields}
\end{equation}
The $y$ component of Faraday's law is $ikE_x-dE_z/dx=i\omega\mu_0H_y$. Inserting \eqref{eq:fields} and using $\varepsilon_0\mu_0=1/c^2$ yields
\begin{equation}
\frac{d^2H_y}{dx^2}=\kappa_j^2H_y,
\qquad
\kappa_j^2=k^2-\varepsilon_jk_0^2 .
\label{eq:kappa}
\end{equation}
A bound wave needs $\kappa_p>0$ and $\kappa_d>0$. Its magnetic field is
\begin{equation}
H_y=H_0
\begin{cases}
e^{\kappa_px}, & x<0,\\
e^{-\kappa_dx}, & x>0,
\end{cases}
\label{eq:profile}
\end{equation}
where the common amplitude $H_0$ expresses the continuity of $H_y$. This continuity holds because the current density is finite and there is no surface current.

The case $\varepsilon_p=0$ is separate. Amp\`ere's law then requires $kH_y=0$ in the plasma. Since $\kappa_d^2>0$ excludes $k=0$, it follows that $H_y=0$ there, and continuity gives $H_0=0$. No bound TM wave of the form \eqref{eq:profile} exists at $\omega=\omega_{pe}$.

The other polarization, TE, has components $E_y$, $H_x$ and $H_z$, with $H_z\propto dE_y/dx$. Continuity of $E_y$ and $H_z$ would require $\kappa_p=-\kappa_d$, which two positive decay constants cannot satisfy. The bound wave is therefore TM.

\subsection{Matching at the interface}

The tangential field $E_z$ is continuous. Equations \eqref{eq:fields} and \eqref{eq:profile} turn this into
\begin{equation}
\frac{\kappa_p}{\varepsilon_p}+\frac{\kappa_d}{\varepsilon_d}=0 .
\label{eq:match}
\end{equation}
Because $\kappa_p$, $\kappa_d$ and $\varepsilon_d$ are positive, $\varepsilon_p$ must be negative. Moving one term to the right, squaring and inserting \eqref{eq:kappa} gives
\begin{equation}
\varepsilon_d^2\left(k^2-\varepsilon_pk_0^2\right)
=\varepsilon_p^2\left(k^2-\varepsilon_dk_0^2\right),
\end{equation}
and collecting the terms in $k^2$ gives
\begin{equation}
k^2(\varepsilon_d-\varepsilon_p)(\varepsilon_d+\varepsilon_p)
=k_0^2\,\varepsilon_p\varepsilon_d(\varepsilon_d-\varepsilon_p).
\label{eq:collect}
\end{equation}
The factor $\varepsilon_d-\varepsilon_p$ is positive and can be divided out. If $\varepsilon_p+\varepsilon_d=0$, the left side vanishes while the right side does not, so there is no solution. Otherwise
\begin{equation}
k^2=k_0^2\,\frac{\varepsilon_p\varepsilon_d}{\varepsilon_p+\varepsilon_d}.
\label{eq:disp}
\end{equation}

Squaring can introduce false solutions, so the decay constants must be checked. Substitution of \eqref{eq:disp} into \eqref{eq:kappa} gives
\begin{equation}
\kappa_p^2=-\frac{k_0^2\varepsilon_p^2}{\varepsilon_p+\varepsilon_d},
\qquad
\kappa_d^2=-\frac{k_0^2\varepsilon_d^2}{\varepsilon_p+\varepsilon_d}.
\end{equation}
Both are positive if and only if
\begin{equation}
\varepsilon_p<-\varepsilon_d .
\label{eq:bound}
\end{equation}
The positive roots are then
\begin{equation}
\kappa_p=\frac{-\varepsilon_pk_0}{\sqrt{-(\varepsilon_p+\varepsilon_d)}},
\qquad
\kappa_d=\frac{\varepsilon_dk_0}{\sqrt{-(\varepsilon_p+\varepsilon_d)}},
\label{eq:decay}
\end{equation}
and they satisfy \eqref{eq:match} before squaring. Condition \eqref{eq:bound} is thus necessary and sufficient. It also makes the right side of \eqref{eq:disp} positive, so $k$ is real. For propagation toward $+z$, take $k>0$.

\subsection{Resonance frequency and density threshold}

Insert \eqref{eq:epsp} into \eqref{eq:bound}. At fixed density, the wave exists for
\begin{equation}
\omega<\omega_s,
\qquad
\omega_s=\frac{\omega_{pe}}{\sqrt{1+\varepsilon_d}}.
\label{eq:res}
\end{equation}
As $\omega$ approaches $\omega_s$ from below, $\varepsilon_p+\varepsilon_d$ approaches zero from below and $k\to\infty$. This is the surface-wave resonance.

At fixed frequency, define the critical density $n_c$ by $\omega_{pe}=\omega$, and let $N=n/n_c$:
\begin{equation}
n_c=\frac{\varepsilon_0m_e\omega^2}{e^2},
\qquad
\varepsilon_p=1-N .
\end{equation}
Condition \eqref{eq:bound} becomes
\begin{equation}
n>n_{\min},
\qquad
n_{\min}=n_c(1+\varepsilon_d).
\label{eq:nmin}
\end{equation}
The inequality is strict: at $n=n_{\min}$ equation \eqref{eq:collect} has no solution. The threshold concerns the existence of the wave. The density that a discharge reaches at a given power would follow from a particle and energy balance, which is not among the premises here.

In terms of $N$, the dispersion relation reads
\begin{equation}
\frac{k^2}{k_0^2}
=\frac{\varepsilon_d(N-1)}{N-1-\varepsilon_d}
=\varepsilon_d\left(1+\frac{\varepsilon_d}{N-1-\varepsilon_d}\right).
\label{eq:dens}
\end{equation}
Above threshold, $k$ falls as the density rises and tends to $k_0\sqrt{\varepsilon_d}$ from above. The surface wavelength $2\pi/k$ is therefore shorter than the wavelength of a plane wave in the dielectric.

\subsection{Direction of the power flow}

The time-averaged power flux along $z$ is $\tfrac12\mathrm{Re}(E_xH_y^*)$. By \eqref{eq:fields} it has the sign of $\varepsilon_j$, so it points forward in the dielectric and backward in the plasma. Integration over $x$ gives the net power per unit width along $y$:
\begin{align}
P'&=\frac{k|H_0|^2}{4\omega\varepsilon_0}
\left(\frac{1}{\varepsilon_d\kappa_d}+\frac{1}{\varepsilon_p\kappa_p}\right)\\
&=\frac{k|H_0|^2}{4\omega\varepsilon_0\varepsilon_d\kappa_d}
\left(1-\frac{\varepsilon_d^2}{\varepsilon_p^2}\right).
\label{eq:power}
\end{align}
The second line uses $\kappa_p=-\varepsilon_p\kappa_d/\varepsilon_d$ from \eqref{eq:match}. Since $|\varepsilon_p|>\varepsilon_d$, the net power flows forward, in the direction of $k$. The backward flow in the plasma is the fraction $\varepsilon_d^2/\varepsilon_p^2$ of the forward flow in the dielectric.

\subsection{Numerical illustration: oxygen plasma under a silica window}

Consider a model silica window, isotropic and with an assumed relative permittivity of 3.8, facing an oxygen plasma driven at 2.45 GHz. Let the assumed electron density be 5 × 10¹¹ cm$^{-3}$. With immobile ions, the ion masses do not enter the result.

The critical density is 7.45 × 10¹⁰ cm$^{-3}$. Multiplication by $1+\varepsilon_d$ gives the threshold
\[
n_{\min}=n_c(1+\varepsilon_d),
\]
which is 3.57 × 10¹¹ cm$^{-3}$. The assumed density lies above it, so the bound wave exists. Equations \eqref{eq:disp}, \eqref{eq:decay} and \eqref{eq:power} then give the following values for the model.

\begin{center}
\begin{tabular}{ll}
\hline
Quantity & Value\\
\hline
Plasma permittivity $\varepsilon_p$ & −5.72\\
Surface wavelength $2\pi/k$ & 36.3 mm\\
Plane-wave wavelength in the window material & 62.8 mm\\
Field decay length in the plasma, $1/\kappa_p$ & 4.72 mm\\
Field decay length in the window, $1/\kappa_d$ & 7.09 mm\\
Backward-to-forward power ratio & 0.442\\
\hline
\end{tabular}
\end{center}

The decay lengths are distances over which the field amplitude falls by a factor $1/e$. For this model, the electron density must exceed 3.57 × 10¹¹ cm$^{-3}$ for the interface to guide the wave.